**Gain gratings and side-mode onset in a quantum cascade laser and a diode**

The program tests the grating law u1/u0 = s/(1+s+d), with d = 4k²Dτ, and the onset s_c = 2(1+d)r²(1+x²) of the nearest side-mode pair. Here s is the scaled intensity, k the wavenumber in the medium, D the diffusion constant, τ the carrier lifetime, r = (1+d)T2/τ and x = Δτ/(1+d), with dephasing time T2 and mode spacing Δ. It asserts that the grating law agrees with a finite-difference solution at weak saturation, and that a slow shift of the standing wave is neutral when the grating follows it. It also asserts that the onset formula approaches the eigenvalues of the linearized Maxwell–Bloch equations as r decreases, and that the growing pair is a frequency modulation. For the two devices, formula and eigenvalues must agree within 30%; the output shows 0.050 against 0.045 for the cascade laser and 153 against 136 for the diode. The suppression factor 1+d is 1.13 in the first and about 4100 in the second. Further lines exchange lifetimes and wavenumbers between the devices and size neglected effects, of which index–gain coupling in the diode is the largest. For the cascade laser with the diode's wavenumber the onset is printed as "inf", because the scan found no growth of the nearest pair. This is reliable only up to about s = 50: the eigenvalue grid has eight points per grating period, too few for stronger saturation in that case, so an onset at higher s is not excluded.

## Program and output

```python
"""Standing-wave hole burning: quantum cascade laser (QCL) versus diode.

Results under test, for one running mode of scaled intensity s:
  relative gain grating  u1/u0 = s/(1+s+d),  d = 4 k^2 D tau
  onset of the nearest side-mode pair  s_c = 2 (1+d) r^2 (1+x^2),
  r = (1+d) T2/tau,  x = Delta tau/(1+d),  for small r and s_c << 1+d.
k: wavenumber in the medium, D: diffusion constant, tau: carrier lifetime,
T2: dephasing time, Delta: angular mode spacing, u: gain carriers in units
of their threshold value, p: pump above transparency (threshold = 1).
The onset is checked by eigenvalues of linearized Maxwell-Bloch equations.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- grating from a finite-difference solution over one period
def grating_fd(s, d, points=240):
    theta = 2*np.pi*np.arange(points)/points
    h = theta[1]
    eye = np.eye(points)
    second = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2*eye)/h**2
    shape = 1 - np.cos(theta)
    w = np.linalg.solve(np.diag(1 + s*shape) - d*second, np.ones(points))
    p = 1/np.mean(w*shape)
    u = p*w
    return np.mean(u), 2*np.mean(u*np.cos(theta)), p

for d_test in (0.0, 0.13, 5.0, 400.0):
    s_test = 0.01
    u0, u1, p = grating_fd(s_test, d_test)
    assert abs(u1/u0*(1 + s_test + d_test)/s_test - 1) < 1e-3
    assert abs(p - u0 - s_test) < 1e-9

# ---------- cavity model: HALF half-waves, midpoint grid on (0, pi)
HALF, N = 8, 64

def mode_shapes(points):
    grid = (np.arange(points) + 0.5)*np.pi/points
    return grid, np.array([np.sqrt(2)*np.sin((HALF + m)*grid)
                           for m in (-1, 0, 1)])

z, phi = mode_shapes(N)
cosines = np.cos(np.outer(z, np.arange(N)))
inverse_cosines = np.linalg.inv(cosines)
# A real cavity holds thousands of half-waves, so all components near one
# grating harmonic decay alike; the short model cavity is given that limit.
band = np.rint(np.arange(N)/(2*HALF))
unit_diffusion = -(cosines*band**2) @ inverse_cosines

def steady(s, d):
    A = np.diag(1 + s*phi[1]**2) - d*unit_diffusion
    w = np.linalg.solve(A, np.ones(N))
    p = 1/np.mean(w*phi[1]**2)
    return p*w, p

def jacobian(s, d, T, spacing, kappa):
    """Times in units of tau; kappa is the field damping rate."""
    u, _ = steady(s, d)
    E0 = np.sqrt(s)*phi[1]
    J = np.zeros((3*N + 6, 3*N + 6))
    U, R, I = slice(0, N), slice(N, 2*N), slice(2*N, 3*N)
    X, Y = slice(3*N, 3*N + 3), slice(3*N + 3, 3*N + 6)
    eye = np.eye(N)
    J[U, U] = -eye + d*unit_diffusion
    J[U, R] = -np.diag(E0)
    J[U, X] = -(u*E0)[:, None]*phi.T
    J[R, U] = np.diag(E0)/T
    J[R, R] = J[I, I] = -eye/T
    J[R, X] = J[I, Y] = u[:, None]*phi.T/T
    J[X, R] = J[Y, I] = kappa*phi/N
    J[X, X] = J[Y, Y] = -kappa*np.eye(3)
    detuning = np.diag([-spacing, 0.0, spacing])
    J[X, Y] = detuning
    J[Y, X] = -detuning
    return J

def growth(s, d, T, spacing, kappa):
    ev = np.linalg.eigvals(jacobian(s, d, T, spacing, kappa))
    return ev[np.abs(ev.imag) > 0.5*spacing].real.max()

def onset(args):
    """Onset of the nearest pair found in the scan; inf if none found."""
    previous = 1e-3
    if growth(previous, *args) > 0:
        previous = 1e-6
    for s in np.geomspace(2e-3, 1e3, 19):
        if growth(s, *args) > 0:
            return brentq(growth, previous, s, args=args, rtol=1e-5)
        previous = s
    return np.inf

def onset_formula(args):
    d, T, spacing, _ = args
    r, x = (1 + d)*T, spacing/(1 + d)
    return 2*(1 + d)*r**2*(1 + x**2)

# The formula is the small-r limit: its error must shrink in step with r.
errors = []
for T_test in (0.04, 0.02):
    args = (0.5, T_test, 0.5, 0.02)
    s_num = onset(args)
    errors.append(abs(s_num/onset_formula(args) - 1))
assert errors[1] < 0.08 and 1.4 < errors[0]/errors[1] < 2.8, errors

# The growing pair must be frequency modulation: conj(a_minus) = -a_plus.
ev, vec = np.linalg.eig(jacobian(s_num, *args))
pick = np.where(ev.imag < -0.25, ev.real, -np.inf).argmax()
v = vec[:, pick]
a_plus = v[3*N + 2] + 1j*v[3*N + 5]
a_minus_conj = v[3*N] - 1j*v[3*N + 3]
pair_ratio = a_minus_conj/a_plus
assert abs(pair_ratio + 1) < 0.1, pair_ratio

# Slow shift of the standing wave without diffusion: the gain of the shift
# when the grating follows it, and when the grating stays frozen. The fine
# grid resolves the high harmonics of the saturated polarization.
s_shift, b = 0.5, 1e-5
_, fine = mode_shapes(480)
local = 1/(1 + s_shift*fine[1]**2)
p_shift = 1/np.mean(local*fine[1]**2)
u_shift = p_shift*local
difference, total = fine[2] - fine[0], fine[2] + fine[0]
def projected(sign):
    E = np.sqrt(s_shift)*fine[1] + sign*b*difference
    return np.mean(fine[2]*p_shift*E/(1 + E**2))
follow_real = (projected(1) - projected(-1))/(2*b)
follow_imag = np.mean(fine[2]*u_shift*total)
frozen_real = np.mean(fine[2]*u_shift*difference)
gain_follow = (follow_real + follow_imag)/2 - 1
gain_frozen = (frozen_real + follow_imag)/2 - 1
assert abs(follow_real - 1) < 1e-6, follow_real
assert abs(follow_imag - 1) < 1e-6, follow_imag
assert gain_frozen > 0.1

# ---------- the two devices, rough typical parameters
T_LATTICE = 300.0
mu_n, mu_p = 4000.0, 300.0                       # diode, cm2/Vs
mass_n = 0.067                                   # diode electron mass
qcl = dict(lam=8000.0, n=3.2, ng=3.4, L=3.0, tau=1.0, hwhm=5.0, loss=10.0,
           mu=2000.0, mass=0.043, mu_scatter=2000.0, hot=500.0,
           alpha=0.5, transparent=0.0)
diode = dict(lam=850.0, n=3.6, ng=4.0, L=0.3, tau=1000.0, hwhm=20.0,
             loss=50.0, mu=2*mu_n*mu_p/(mu_n + mu_p), mass=0.40,
             mu_scatter=mu_p, hot=350.0, alpha=3.0, transparent=0.6)
devices = (qcl, diode)

def scaled(v, tau=None, k=None):
    tau = v['tau_s'] if tau is None else tau
    k = v['k'] if k is None else k
    return (4*k**2*v['D']*tau, v['T2']/tau, v['spacing']*tau, v['kappa']*tau)

def langevin_factor(v, t_scatter):
    """Grating suppression for carriers with a finite scattering time."""
    d = v['d']
    unit = v['tau_s']/(1 + d)
    rate = 4*v['k']**2*v['D']
    def decay(y):
        t = y*unit
        path = t + t_scatter*np.expm1(-t/t_scatter)
        return np.exp(-t/v['tau_s'] - rate*path)
    return (1 + d)/quad(decay, 0, 60, limit=300, points=[0.1, 1, 5])[0]

def index_onset(v, alpha):
    """Onset from the two-sideband matrix with linewidth factor alpha."""
    d, T, spacing, _ = v['args']
    s = np.geomspace(1e-4, 1e4, 8001)
    long_r = 1/(1 + s - 1j*spacing)
    short_r = 1/(1 + s + d - 1j*spacing)
    own = s/(2*(1 + s + d)) - s/2*(long_r + short_r)
    cross = -s/2*long_r
    f, g = 1 + 1j*alpha, 1 - 1j*alpha
    mats = np.array([[f*own, f*cross], [g*cross, g*own]]).transpose(2, 0, 1)
    rate = np.linalg.eigvals(mats).real.max(axis=1) - (spacing*T)**2
    return s[np.argmax(rate > 0)] if np.any(rate > 0) else np.inf

def einstein_factor(sheet_cm2, mass, T):
    """D/mu of a two-dimensional gas in units of kT/e."""
    states = mass*C.m_e*C.k*T/(np.pi*C.hbar**2)
    filling = sheet_cm2*1e4/states
    return filling/(-np.expm1(-filling))

for v in devices:
    v['k'] = 2*np.pi*v['n']/(v['lam']*1e-9)
    v['tau_s'] = v['tau']*1e-12
    v['D'] = v['mu']*1e-4*C.k*T_LATTICE/C.e
    v['T2'] = C.hbar/(v['hwhm']*1e-3*C.e)
    v['spacing'] = np.pi*C.c/(v['ng']*v['L']*1e-3)
    v['kappa'] = v['loss']*100*C.c/v['ng']/2
    v['args'] = scaled(v)
    v['d'] = v['args'][0]
    v['eV'] = C.h*C.c/(v['lam']*1e-9)/C.e
    # same d from atomic units: k = n omega/c, D = mu kT
    hartree = C.physical_constants['Hartree energy'][0]
    a0 = C.physical_constants['Bohr radius'][0]
    k_au = v['n']*v['eV']*C.e/hartree*C.alpha
    mu_au = v['mu']*1e-4*C.hbar/(C.e*a0**2)
    d_au = 4*k_au**2*mu_au*(C.k*T_LATTICE/hartree)*v['tau_s']*hartree/C.hbar
    assert abs(d_au/v['d'] - 1) < 1e-6
    # grating at pump 1.5
    v['s15'] = brentq(lambda s: steady(s, v['d'])[1] - 1.5, 1e-6, 2)
    u, _ = steady(v['s15'], v['d'])
    v['u0'] = np.mean(u)
    v['contrast'] = 2*np.mean(u*np.cos(2*HALF*z))/v['u0']
    law = v['s15']/(1 + v['s15'] + v['d'])
    assert abs(v['contrast']/law - 1) < 0.03
    # onset; tolerance: the formula drops terms of relative order r
    v['sf'] = onset_formula(v['args'])
    v['sn'] = onset(v['args'])
    assert abs(v['sn']/v['sf'] - 1) < 0.3, (v['sn'], v['sf'])
    v['pc'] = steady(v['sn'], v['d'])[1]
    v['current'] = 1 + (v['pc'] - 1)*(1 - v['transparent'])
    # neglected effects
    v['t_sc'] = v['mu_scatter']*1e-4*v['mass']*C.m_e/C.e
    v['langevin'] = langevin_factor(v, v['t_sc'])
    quick = langevin_factor(v, 1e-4*v['tau_s']/(1 + v['d']))
    assert abs(quick/(1 + v['d']) - 1) < 1e-3
    v['heated'] = 1 + v['d']*v['hot']/T_LATTICE
    v['index'] = index_onset(v, v['alpha'])/index_onset(v, 0.0)
    mirror = ((v['n'] - 1)/(v['n'] + 1))**2
    v['fringe'] = 2*np.sqrt(mirror)/(1 + mirror)

assert qcl['sn'] < 0.2 and diode['sn'] > 20

for v, other in ((qcl, diode), (diode, qcl)):
    v['swap_tau'] = onset(scaled(v, tau=other['tau_s']))
    v['swap_k'] = onset(scaled(v, k=other['k']))
    v['d_swap_tau'] = scaled(v, tau=other['tau_s'])[0]
    v['d_swap_k'] = scaled(v, k=other['k'])[0]

sheet_qcl, sheet_diode = 3e10, 2e12              # carriers per cm2
qcl['degenerate'] = 1 + qcl['d']*einstein_factor(
    sheet_qcl, qcl['mass'], T_LATTICE)
diode['degenerate'] = 1 + diode['d']*0.5*(
    einstein_factor(sheet_diode, mass_n, T_LATTICE)
    + einstein_factor(sheet_diode, diode['mass'], T_LATTICE))

# QCL lower level: lifetime 0.2 ps, fed from the upper level in 1.5 ps
t_lower, t_feed = 0.2e-12, 1.5e-12
def inversion_response(rate):
    upper = 1/(1/qcl['tau_s'] + rate)
    lower = 1/(1/t_lower + rate)
    return upper + lower*(1 - upper/t_feed)
lower_factor = (inversion_response(0.0)
                / inversion_response(4*qcl['k']**2*qcl['D']))

# ---------- output
def row(label, f, scale=1.0):
    get = f if callable(f) else (lambda v: v[f])
    a, b = (get(v)*scale for v in devices)
    print(f"{label}: {a:.4g} | {b:.4g}")

print("columns: QCL | diode (rough typical inputs)")
row("wavelength, nm", 'lam')
row("photon energy, eV", 'eV')
row("refractive index", 'n')
row("group index", 'ng')
row("cavity length, mm", 'L')
row("carrier lifetime tau, ps", 'tau')
row("gain half-width, meV", 'hwhm')
row("total loss, 1/cm", 'loss')
print(f"lattice temperature, K: {T_LATTICE:.0f}")
print(f"diode electron, hole mobility, cm2/Vs: {mu_n:.0f}, {mu_p:.0f}")
print(f"masses, m_e: QCL {qcl['mass']}, diode electron {mass_n}, "
      f"hole {diode['mass']}")
row("effective mobility, cm2/Vs", 'mu')
row("diffusion constant D, cm2/s", 'D', 1e4)
row("grating period, nm", lambda v: np.pi/v['k']*1e9)
row("grating period, angstrom", lambda v: np.pi/v['k']*1e10)
row("half-waves in cavity", lambda v: v['k']*v['L']*1e-3/np.pi)
row("d = 4 k^2 D tau", 'd')
row("suppression 1+d", lambda v: 1 + v['d'])
print(f"diode/QCL ratio of d: {diode['d']/qcl['d']:.4g}")
print(f"  from lifetime: {diode['tau']/qcl['tau']:.4g}")
print(f"  from k^2: {(diode['k']/qcl['k'])**2:.4g}")
print(f"  from D: {diode['D']/qcl['D']:.4g}")
row("intensity s at pump 1.5", 's15')
row("grating u1/u0 at pump 1.5", 'contrast')
row("spare gain u0-1 at pump 1.5", lambda v: v['u0'] - 1)
row("dephasing time T2, ps", 'T2', 1e12)
row("mode spacing, meV", lambda v: C.hbar*v['spacing']/C.e*1e3)
row("gain deficit (Delta T2)^2", lambda v: (v['spacing']*v['T2'])**2)
row("r = (1+d) T2/tau", lambda v: (1 + v['d'])*v['args'][1])
row("x = Delta tau/(1+d)", lambda v: v['args'][2]/(1 + v['d']))
row("onset s_c, formula", 'sf')
row("onset s_c, Maxwell-Bloch", 'sn')
row("onset pump p, Maxwell-Bloch", 'pc')
row("transparency share of threshold", 'transparent')
row("onset current / threshold current", 'current')
row("d with the other's lifetime", 'd_swap_tau')
row("onset s with the other's lifetime", 'swap_tau')
row("d with the other's k", 'd_swap_k')
row("onset s with the other's k", 'swap_k')
print(f"shift gain, s=0.5, d=0, grating follows: {abs(gain_follow):.1e}")
print(f"shift gain, s=0.5, d=0, grating frozen: {gain_frozen:.4f}")
print(f"formula error at r=0.06, 0.03: {errors[0]:.4f}, {errors[1]:.4f}")
print(f"pair ratio conj(a-)/a+: {pair_ratio.real:.4f}")
print("neglected effects, sized:")
row("scattering time, ps", 't_sc', 1e12)
row("suppression, finite scattering time", 'langevin')
row("hot carrier temperature, K", 'hot')
row("suppression, hot carriers", 'heated')
print(f"sheet density, 1/cm2: {sheet_qcl:.1e} | {sheet_diode:.1e}")
row("suppression, degenerate carriers", 'degenerate')
print(f"QCL lower-level, feeding time, ps: "
      f"{t_lower*1e12:.1f}, {t_feed*1e12:.1f}")
print(f"QCL suppression with lower level: {lower_factor:.4f}")
row("linewidth factor alpha", 'alpha')
row("onset s with alpha / without", 'index')
row("fringe contrast at facet", 'fringe')
print("all tests passed")
```

Output:

```
columns: QCL | diode (rough typical inputs)
wavelength, nm: 8000 | 850
photon energy, eV: 0.155 | 1.459
refractive index: 3.2 | 3.6
group index: 3.4 | 4
cavity length, mm: 3 | 0.3
carrier lifetime tau, ps: 1 | 1000
gain half-width, meV: 5 | 20
total loss, 1/cm: 10 | 50
lattice temperature, K: 300
diode electron, hole mobility, cm2/Vs: 4000, 300
masses, m_e: QCL 0.043, diode electron 0.067, hole 0.4
effective mobility, cm2/Vs: 2000 | 558.1
diffusion constant D, cm2/s: 51.7 | 14.43
grating period, nm: 1250 | 118.1
grating period, angstrom: 1.25e+04 | 1181
half-waves in cavity: 2400 | 2541
d = 4 k^2 D tau: 0.1306 | 4087
suppression 1+d: 1.131 | 4088
diode/QCL ratio of d: 3.129e+04
  from lifetime: 1000
  from k^2: 112.1
  from D: 0.2791
intensity s at pump 1.5: 0.3606 | 0.4999
grating u1/u0 at pump 1.5: 0.2447 | 0.0001223
spare gain u0-1 at pump 1.5: 0.1394 | 6.114e-05
dephasing time T2, ps: 0.1316 | 0.03291
mode spacing, meV: 0.06078 | 0.5166
gain deficit (Delta T2)^2: 0.0001478 | 0.0006672
r = (1+d) T2/tau: 0.1488 | 0.1345
x = Delta tau/(1+d): 0.08167 | 0.192
onset s_c, formula: 0.05043 | 153.5
onset s_c, Maxwell-Bloch: 0.04459 | 136.3
onset pump p, Maxwell-Bloch: 1.064 | 137.3
transparency share of threshold: 0 | 0.6
onset current / threshold current: 1.064 | 55.54
d with the other's lifetime: 130.6 | 4.087
onset s with the other's lifetime: 0.1096 | 0.2583
d with the other's k: 14.65 | 36.46
onset s with the other's k: inf | 0.04925
shift gain, s=0.5, d=0, grating follows: 1.2e-10
shift gain, s=0.5, d=0, grating frozen: 0.2071
formula error at r=0.06, 0.03: 0.0699, 0.0397
pair ratio conj(a-)/a+: -1.0000
neglected effects, sized:
scattering time, ps: 0.0489 | 0.06823
suppression, finite scattering time: 1.124 | 3278
hot carrier temperature, K: 500 | 350
suppression, hot carriers: 1.218 | 4769
sheet density, 1/cm2: 3.0e+10 | 2.0e+12
suppression, degenerate carriers: 1.135 | 8583
QCL lower-level, feeding time, ps: 0.2, 1.5
QCL suppression with lower level: 1.1060
linewidth factor alpha: 0.5 | 3
onset s with alpha / without: 0.6871 | 0.05346
fringe contrast at facet: 0.8221 | 0.8567
all tests passed
```
